# Afterglow Emission Without Hot Bulk Electrons: test program

```python
"""Afterglow light without hot bulk electrons: argon model.
Result under test: at low electron temperature T, three-body recombination
and fast electrons born in metastable pooling make more atoms excited to 4p or
higher than thermal electron impact does. Only these count as excited atoms
here; transfer from metastable to radiating 4s levels is left out.
Atomic units inside; printed units are labelled.
p, u: speeds of free and bound electron; delta: energy passed to the bound one.
b_n: population of Rydberg level n divided by its Saha equilibrium value.
alpha3: recombinations per volume and time divided by (electron density)^3,
for equal electron and ion densities."""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import gamma, exp1, genlaguerre, factorial

rng = np.random.default_rng(7)
EV = sc.physical_constants['Hartree energy in eV'][0]
CM = sc.physical_constants['Bohr radius'][0] * 100
SEC = sc.physical_constants['atomic unit of time'][0]
C_LIGHT = 1 / sc.fine_structure
KELVIN = sc.k / sc.e / EV
PER_CM3 = CM**3                     # density in cm^-3 -> atomic units
RATE = 1 / (CM**3 * SEC)            # atomic units -> cm^-3 s^-1
pi = np.pi


def flat_rate(T, threshold, sigma):
    """Thermal rate coefficient, constant cross section above threshold."""
    return sigma*np.sqrt(8*T/pi)*(1 + threshold/T)*np.exp(-threshold/T)


def maxwell(E, T):
    return 2*np.sqrt(E/pi)*T**-1.5*np.exp(-E/T)


def transfer(p, u, delta):
    """Differential cross section per unit transferred energy."""
    s = min(p + np.sqrt(p*p - 2*delta), u + np.sqrt(u*u + 2*delta))
    return 4*pi/(3*p*p*u)*(s**3/(8*delta**3) - s**-3)


x0, w0 = np.polynomial.legendre.leggauss(48)
ynode, yweight = 3*(x0 + 1), 3*w0


def mean_transfer(T, u, delta):
    """Maxwell average of p*transfer, multiplied by exp(delta/T)."""
    p = np.sqrt(2*(delta[..., None] + T*ynode**2))
    s = np.minimum(p + np.sqrt(2*T)*ynode,
                   (u + np.sqrt(u*u + 2*delta))[..., None])
    g = s**3/(8*delta[..., None]**3) - s**-3
    total = (2*ynode*yweight*np.exp(-ynode**2)*g).sum(-1)
    return 8*pi/(3*np.sqrt(2*pi*T)*u)*total


def kramers_decay(n, m):
    """Semiclassical spontaneous decay rate, level n to lower level m."""
    return 16/(3*pi*np.sqrt(3)*C_LIGHT**3)/((m**-2. - n**-2.)*m**3*n**5)


def kramers_capture(n, E):
    """Semiclassical cross section for radiative capture into level n."""
    return 8*pi/(3*np.sqrt(3)*C_LIGHT**3)/(n**3*E*(E + .5/n**2))


def network(T, nmax, sink, ne=None):
    """alpha3 and level data; ne given: radiation is included as well."""
    n = np.arange(sink, nmax + 1.)
    e = .5/n**2
    lam3 = (2*pi/T)**1.5
    C = np.zeros((len(n), len(n)))
    i, j = np.triu_indices(len(n), 1)
    C[i, j] = (n[i]**2*lam3*np.exp(e[j]/T)
               * mean_transfer(T, 1/n[i], e[i] - e[j])/n[j]**3)
    C = C + C.T
    low = e - .5/(nmax + .5)**2
    span = np.log((low + 30*T)/low)
    d = low[:, None]*np.exp(span[:, None]*(x0 + 1)/2)
    f = d*np.exp((e[:, None] - d)/T)*mean_transfer(T, 1/n[:, None], d)
    cont = n**2*lam3*span/2*(w0*f).sum(1)
    R = np.zeros_like(C)
    capture = np.zeros(len(n))
    if ne is not None:
        R[j, i] = (n[j]**2*lam3*np.exp(e[j]/T)
                   * kramers_decay(n[j], n[i])/ne)
        K = 8*pi/(3*np.sqrt(3)*C_LIGHT**3)
        capture = (2*np.sqrt(2/pi)*T**-1.5*K/n**3
                   * np.exp(e/T)*exp1(e/T)/ne)
    A = np.diag(C.sum(1) + cont + R.sum(1)) - C - R.T
    b = np.linalg.solve(A[1:, 1:], (cont + capture)[1:])
    alpha = cont[0] + capture[0] + (C[0, 1:] + R[1:, 0]) @ b
    return alpha, n[1:], b, C, cont


# ---- inputs: rough typical values for a pulsed argon discharge
T_eV, gas_K, p_mTorr = 0.08, 400., 50.
ne_cm, meta_cm = 1e11, 1e11
E_meta, E_4p, E_ion = 11.5, 12.9, 15.8
sig_step, sig_ground, sig_el = 3e-15, 1e-16, 1e-15
C6, P_ion, diff_len, wall_rate = 4000., 0.5, 3.0, 1e3
onset_slope = 5e-18                 # cm^2 per eV, ground to metastable
T, Tg = T_eV/EV, gas_K*KELVIN
ne, meta = ne_cm*PER_CM3, meta_cm*PER_CM3
gas_cm = p_mTorr*1e-3*sc.torr/(sc.k*gas_K)*1e-6
gas = gas_cm*PER_CM3
mass = 39.95*sc.atomic_mass/sc.m_e
gap = (E_4p - E_meta)/EV
E_fast = (2*E_meta - E_ion)/EV
assert E_fast > 0

# ---- thermal rate: quadrature against closed form
num = quad(lambda E: maxwell(E, T)*np.sqrt(2*E), gap, gap + 40*T,
           epsabs=0, epsrel=1e-9)[0]
assert abs(num/flat_rate(T, gap, 1.) - 1) < 1e-6

# ---- energy transfer: random classical Coulomb collisions
p, u, lo, hi, N = 1.0, 0.7, 0.1, 0.2, 1000000
direction = rng.normal(size=(N, 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]
P = np.array([0, 0, p])
U = u*direction
G = P - U
g = np.linalg.norm(G, axis=1)
qmin = lo/p                        # no smaller momentum transfer can suffice
impact = 2/(g*qmin)*np.sqrt(rng.random(N))
side = np.cross(G, rng.normal(size=(N, 3)))
side /= np.linalg.norm(side, axis=1)[:, None]
t = 2/(g*g*impact)
G2 = (((1 - t*t)/(1 + t*t))[:, None]*G
      + (g*2*t/(1 + t*t))[:, None]*side)
P2 = (P + U + G2)/2
loss = (p*p - (P2**2).sum(1))/2
mc = np.mean(4*pi/(g*qmin**2)*((loss > lo) & (loss < hi)))
formula = p*quad(lambda d: transfer(p, u, d), lo, hi)[0]
assert abs(mc/formula - 1) < 0.03   # sampling noise
d_test = .01
num = quad(lambda E: maxwell(E, T)*np.sqrt(2*E)
           * transfer(np.sqrt(2*E), .2, d_test),
           d_test, d_test + 35*T, limit=200)[0]
avg = mean_transfer(T, np.array([.2]), np.array([d_test]))[0]
assert abs(num/(avg*np.exp(-d_test/T)) - 1) < 0.01

# ---- recombination network against an absorbing random walk
alpha, levels, b, C, cont = network(T, 50, 2)
size = len(levels)
walk = np.zeros((size + 2, size + 2))
total = C[1:].sum(1) + cont[1:]
walk[:size, :size] = C[1:, 1:]/total[:, None]
walk[:size, size] = C[1:, 0]/total
walk[:size, size + 1] = cont[1:]/total
walk[size, size] = walk[size + 1, size + 1] = 1
fate = np.linalg.matrix_power(walk, 2**22)
assert abs((cont[0] + cont[1:] @ fate[:size, size])/alpha - 1) < 1e-4
assert abs(network(T, 70, 2)[0]/alpha - 1) < 0.05
assert abs(network(T, 50, 3)[0]/alpha - 1) < 0.05
cold = [network(v/EV, 200, 12)[0] for v in (.002, .004)]
slope_cold = np.log(cold[1]/cold[0])/np.log(2)
assert -5.0 < slope_cold < -4.3     # -9/2 and a logarithm that is an artefact of the binary-encounter model
slope_here = np.log(network(1.05*T, 50, 2)[0]
                    / network(T/1.05, 50, 2)[0])/np.log(1.05**2)
assert slope_here < -3
bottleneck = levels[np.argmin(abs(b - .5))]

# ---- metastable capture: numerical centrifugal barrier
mu = mass/2
r = np.geomspace(2, 200, 4000)


def barrier_sigma(E):
    def excess(bb):
        return np.max(E*bb*bb/r**2 - C6/r**6) - E
    return pi*brentq(excess, 1, 200)**2


xl, wl = np.polynomial.laguerre.laggauss(24)
vrel = np.sqrt(8*Tg/(pi*mu))
k_num = vrel*sum(w*x*barrier_sigma(x*Tg) for x, w in zip(xl, wl))
k_cap = vrel*1.5*pi*(2*C6/Tg)**(1/3)*gamma(5/3)
assert abs(k_num/k_cap - 1) < 0.01
pool = .5*P_ion*k_cap*meta**2

# ---- fast electrons: slowing from impact-parameter sums
debye = np.sqrt(T/(4*pi*ne))
logfast = np.log(debye*E_fast)


def stopping(E):
    bb = np.geomspace(1e-4/E, debye, 3000)
    return ne*simpson(2*pi*bb*bb*E/(1 + (E*bb)**2), x=np.log(bb))


def stop_length(E0):
    return (E0**2 - gap**2)/(4*pi*ne*np.log(debye*E0))


s_stop = stop_length(E_fast)
num = quad(lambda E: 1/stopping(E), gap, E_fast)[0]
assert abs(num/s_stop - 1) < 0.12   # logarithm held at its initial value

# ---- escape path: random walk in a slab, mean free path 1
W = 40.
pos = W/pi*np.arccos(1 - 2*rng.random(8000))
count, path = len(pos), 0.
while len(pos):
    mu_dir = rng.uniform(-1, 1, len(pos))
    step = rng.exponential(size=len(pos))
    room = np.where(mu_dir > 0, W - pos, pos)/abs(mu_dir)
    path += np.minimum(step, room).sum()
    pos = (pos + mu_dir*step)[step < room]
escape_ratio = path/count/(3*(W/pi)**2)
assert 1.0 < escape_ratio < 1.15    # wall extrapolation adds a few percent
mfp_cm = 1/(gas_cm*sig_el)
L_wall = 3*diff_len**2/mfp_cm/CM


def useful_path(E0):
    return L_wall*(1 - np.exp(-stop_length(E0)/L_wall))


per_fast = meta*sig_step/CM**2*useful_path(E_fast)

# ---- production budget
recomb = alpha*ne**3
tail = pool*per_fast
step_rate = ne*meta*flat_rate(T, gap, sig_step/CM**2)
ground = ne*gas*flat_rate(T, E_4p/EV, sig_ground/CM**2)
assert recomb > 10*step_rate and tail > 10*step_rate
assert ground < 1e-20*step_rate
cross = brentq(lambda v: ne*meta*flat_rate(v/EV, gap, sig_step/CM**2)
               - network(v/EV, 50, 2)[0]*ne**3 - tail, T_eV, .4)
false_T = brentq(lambda v: np.log(ne*gas*flat_rate(
    v/EV, E_4p/EV, sig_ground/CM**2)/(recomb + tail)), .1, 5)
fast_density = pool*useful_path(E_fast)/np.sqrt(2*E_fast)
ion_share = alpha*ne**2/(alpha*ne**2 + wall_rate*SEC)

# ---- radiative estimates against hydrogen wavefunctions


def radial(n, l, rr):
    norm = np.sqrt((2/n)**3*factorial(n-l-1)/(2*n*factorial(n+l)))
    z = 2*rr/n
    return norm*np.exp(-z/2)*z**l*genlaguerre(n-l-1, 2*l+1)(z)


rr = np.linspace(0, 200, 8001)
omega = .5*(1/25 - 1/36)
decay = 0.
for l in range(6):
    for l2 in (l - 1, l + 1):
        if 0 <= l2 < 5:
            dip = simpson(radial(6, l, rr)*radial(5, l2, rr)*rr**3, x=rr)
            decay += 4*omega**3/(3*C_LIGHT**3)*max(l, l2)*dip**2/36
assert abs(decay/kramers_decay(6., 5.) - 1) < .30  # semiclassical formula
k = .3
rc = np.linspace(1e-5, 30, 401)
wave = np.array([float(mp.coulombf(1, -1/k, k*x)) for x in rc])
dip = simpson(np.sqrt(2/(pi*k))*wave*rc*2*rc*np.exp(-rc), x=rc)
omega = .5 + k*k/2
photo = 4*pi**2*omega/(3*C_LIGHT)*dip**2
capture_H = 2*omega**2/(C_LIGHT*k)**2*photo
assert abs(capture_H/kramers_capture(1, k*k/2) - 1) < .30
rad_factor = network(T, 50, 2, ne)[0]/alpha

# ---- superelastic electrons, detailed balance with a linear onset
em = E_meta/EV
slope = onset_slope*EV/CM**2
k_super = np.sqrt(8*T/pi)*slope*(em + 2*T)/5
num = quad(lambda E: maxwell(E, T)*np.sqrt(2*E)*(E + em)/(5*E)*slope*E,
           0, 40*T)[0]
assert abs(num/k_super - 1) < 1e-5
super_birth = ne*meta*k_super
super_light = super_birth*meta*sig_step/CM**2*useful_path(em)

# ---- heating of the bulk against cooling by ions
log_ion = np.log(2*T*debye) - np.euler_gamma
cool = 8*np.sqrt(2*pi)/3*ne*log_ion/(mass*T**1.5)


def recoil_loss(E):
    p2 = 2*E
    bb = np.geomspace(1e-4/p2, debye, 1500)
    return ne*np.sqrt(p2)*simpson(
        2*pi*bb*bb*2*p2/mass/(1 + (p2*bb)**2), x=np.log(bb))


num = quad(lambda E: maxwell(E, T)*recoil_loss(E), 1e-4*T, 30*T,
           limit=100)[0]
assert abs(num/(1.5*T*cool) - 1) < .03


def deposit(E0):
    a = 4*pi*ne*np.log(debye*E0)
    return quad(lambda E: np.exp(-(E0**2 - E*E)/(a*L_wall)), 0, E0)[0]


heat = (pool*deposit(E_fast) + super_birth*deposit(em)
        + recomb*.125)
rise = heat/(1.5*ne*cool)
gas_loss = 2/mass*E_fast/(mfp_cm/CM)
wall_drop = T_eV*np.log(np.sqrt(mass/(2*pi)))


def show(label, value, unit, digits=3):
    print(f'{label}: {value:.{digits}g} {unit}')


show('Electron temperature', T_eV, 'eV')
show('Gas temperature', gas_K, 'K')
show('Gas temperature as energy', Tg*EV, 'eV')
show('Gas pressure', p_mTorr, 'mTorr')
show('Gas density', gas_cm, 'cm^-3')
show('Electron density', ne_cm, 'cm^-3')
show('Metastable density', meta_cm, 'cm^-3')
show('Metastable energy (rough)', E_meta, 'eV')
show('Lowest 4p energy (rough)', E_4p, 'eV')
show('Ionization energy (rough)', E_ion, 'eV')
show('Stepwise threshold', gap*EV, 'eV')
show('Stepwise cross section (rough)', sig_step, 'cm^2')
show('Ground cross section (rough)', sig_ground, 'cm^2')
show('Elastic cross section (rough)', sig_el, 'cm^2')
show('C6 of metastable pair (rough)', C6, 'atomic units')
show('Ionization chance per capture (chosen)', P_ion, '')
show('Diffusion length', diff_len, 'cm')
show('Ion wall-loss rate (rough)', wall_rate, 's^-1')
show('Pooling electron energy', E_fast*EV, 'eV')
show('Capture rate coefficient', k_cap*CM**3/SEC, 'cm^3/s')
show('Pooling ion source', pool*RATE, 'cm^-3 s^-1')
show('alpha3', alpha*CM**6/SEC, 'cm^6/s')
show('Level with b nearest one half', bottleneck, '')
show('Exponent of alpha3 at example T', slope_here, '')
show('Exponent of alpha3, 0.002 to 0.004 eV', slope_cold, '')
show('Elastic mean free path', mfp_cm, 'cm')
show('Fast-electron stopping path', s_stop*CM, 'cm')
show('Fast-electron wall path', L_wall*CM, 'cm')
show('Slab walk path / diffusion formula', escape_ratio, '')
show('Excitations per pooling electron', per_fast, '')
show('Excited atoms, recombination', recomb*RATE, 'cm^-3 s^-1')
show('Excited atoms, pooling tail', tail*RATE, 'cm^-3 s^-1')
show('Excited atoms, thermal stepwise', step_rate*RATE, 'cm^-3 s^-1')
show('Excited atoms, thermal from ground', ground*RATE, 'cm^-3 s^-1')
show('Recombination / thermal stepwise', recomb/step_rate, '')
show('Pooling tail / thermal stepwise', tail/step_rate, '')
show('Crossover electron temperature', cross, 'eV')
show('False temperature from ground model', false_T, 'eV')
show('Pooling fast-electron fraction', fast_density/ne, '')
show('Share of ions recombining before wall', ion_share, '')
show('Recombination factor with radiation', rad_factor, '')
show('Superelastic onset slope (rough)', onset_slope, 'cm^2/eV')
show('Superelastic electron source', super_birth*RATE, 'cm^-3 s^-1')
show('Excited atoms, superelastic tail', super_light*RATE, 'cm^-3 s^-1')
show('Gas loss / Coulomb loss, fast electron',
     gas_loss/(2*pi*ne*logfast/E_fast), '')
show('Electron cooling rate by ions', cool/SEC, 's^-1')
show('Estimated bulk heating above ions', rise*EV, 'eV')
show('Floating wall potential energy', wall_drop, 'eV')
print('all good')
```

It prints:

```
Electron temperature: 0.08 eV
Gas temperature: 400 K
Gas temperature as energy: 0.0345 eV
Gas pressure: 50 mTorr
Gas density: 1.21e+15 cm^-3
Electron density: 1e+11 cm^-3
Metastable density: 1e+11 cm^-3
Metastable energy (rough): 11.5 eV
Lowest 4p energy (rough): 12.9 eV
Ionization energy (rough): 15.8 eV
Stepwise threshold: 1.4 eV
Stepwise cross section (rough): 3e-15 cm^2
Ground cross section (rough): 1e-16 cm^2
Elastic cross section (rough): 1e-15 cm^2
C6 of metastable pair (rough): 4e+03 atomic units
Ionization chance per capture (chosen): 0.5 
Diffusion length: 3 cm
Ion wall-loss rate (rough): 1e+03 s^-1
Pooling electron energy: 7.2 eV
Capture rate coefficient: 1.43e-09 cm^3/s
Pooling ion source: 3.58e+12 cm^-3 s^-1
alpha3: 6.33e-22 cm^6/s
Level with b nearest one half: 6 
Exponent of alpha3 at example T: -5.06 
Exponent of alpha3, 0.002 to 0.004 eV: -4.71 
Elastic mean free path: 0.828 cm
Fast-electron stopping path: 184 cm
Fast-electron wall path: 32.6 cm
Slab walk path / diffusion formula: 1.07 
Excitations per pooling electron: 0.00974 
Excited atoms, recombination: 6.33e+11 cm^-3 s^-1
Excited atoms, pooling tail: 3.49e+10 cm^-3 s^-1
Excited atoms, thermal stepwise: 2.64e+08 cm^-3 s^-1
Excited atoms, thermal from ground: 3.46e-51 cm^-3 s^-1
Recombination / thermal stepwise: 2.4e+03 
Pooling tail / thermal stepwise: 132 
Crossover electron temperature: 0.123 eV
False temperature from ground model: 0.77 eV
Pooling fast-electron fraction: 7.31e-06 
Share of ions recombining before wall: 0.00629 
Recombination factor with radiation: 1.93 
Superelastic onset slope (rough): 5e-18 cm^2/eV
Superelastic electron source: 2.21e+12 cm^-3 s^-1
Excited atoms, superelastic tail: 2.16e+10 cm^-3 s^-1
Gas loss / Coulomb loss, fast electron: 0.0127 
Electron cooling rate by ions: 2.13e+03 s^-1
Estimated bulk heating above ions: 0.0174 eV
Floating wall potential energy: 0.374 eV
all good
```
